**Equivalent time of a triangular spike anneal**

For a process with rate proportional to $e^{-E_a/kT}$, a sharp spike has the leading equivalent time $t_L=(kT_p^2/E_a)(1/b_h+1/b_c)$ at peak temperature $T_p$. Here $E_a$ is the activation energy, $k$ is Boltzmann's constant, and $b_h$ and $b_c$ are the positive heating and cooling rates. The program integrates the relative rate over time and asserts that the ratio to $t_L$ does not depend on the ramp rates tried, obeys the derived bounds at five activation energies, and approaches its limit with the first two correction coefficients $-2$ and $6$. It also asserts the estimates for the part lost below the base temperature, the fractions collected near the peak and the share of the heating ramp. A finite-difference solution of the diffusion equation through the spike is compared with an isothermal hold, and both the equivalent time and the final profile must agree. For a 1300 K peak, 3.5 eV, heating at 250 K/s and cooling at 80 K/s, the output gives 0.687 s from the leading formula, 0.643 s with the first correction and 0.646 s by integration. At 0.5 eV the integrated time is only 0.67 of the leading result, which shows where the approximation is poor.

## Numerical verification

```python
# Result under test: for a triangular temperature spike the equivalent time
# at peak temperature of a process with rate ~ exp(-Ea/(k T)) is, for Ea >> k Tp,
#     t_L = (k Tp^2 / Ea) * (1/heat + 1/cool),
# with relative correction -2 k Tp/Ea.
# Tp: peak temperature (K), T0: start and end temperature (K),
# Ea: activation energy (eV), heat, cool: positive ramp rates (K/s),
# x = Ea/(k Tp), w = k Tp^2/Ea: temperature window below the peak (K).
import numpy as np
from scipy.constants import k as k_joule, e as charge
from scipy.integrate import quad
from scipy.linalg import solve_banded

K_EV = k_joule / charge
Tp, T0, Ea = 1300.0, 900.0, 3.5
heat, cool = 250.0, 80.0
prefactor_cm2 = 1.0


def temperature(t, up, down):
    return Tp + up * t if t < 0 else Tp - down * t


def ramp_times(energy, up, down, base=T0):
    """Equivalent times of heating and cooling, by integration over time."""
    def relative_rate(t):
        return np.exp(-energy / K_EV * (1 / temperature(t, up, down) - 1 / Tp))
    opts = dict(epsabs=0, epsrel=1e-11, limit=500)
    before = quad(relative_rate, -(Tp - base) / up, 0, **opts)[0]
    after = quad(relative_rate, 0, (Tp - base) / down, **opts)[0]
    return before, after


def laplace_time(energy, up, down):
    return K_EV * Tp**2 / energy * (1 / up + 1 / down)


def lost_bound(energy):
    return (T0 / Tp)**2 * np.exp(-energy / (K_EV * Tp) * (Tp - T0) / T0)


x = Ea / (K_EV * Tp)
w = K_EV * Tp**2 / Ea
t_heat, t_cool = ramp_times(Ea, heat, cool)
t_eq = t_heat + t_cool
t_L = laplace_time(Ea, heat, cool)
t_improved = t_L * (1 - 2 / x)
ratio = t_eq / t_L
assert abs(t_improved / t_eq - 1) < 7 / x**2

# The ratio must not depend on the ramp rates.
for up, down in [(50, 50), (400, 100), (150, 1000)]:
    other = sum(ramp_times(Ea, up, down)) / laplace_time(Ea, up, down)
    assert abs(other - ratio) < 1e-8

# Rigorous bounds, including a case where the leading formula is poor.
ratios = {}
for energy in [0.5, 1.0, 2.0, 3.5, 5.0]:
    y = energy / (K_EV * Tp)
    r = sum(ramp_times(energy, heat, cool)) / laplace_time(energy, heat, cool)
    assert 1 - 2 / y - lost_bound(energy) <= r <= 1 - 2 / y + 6 / y**2
    ratios[energy] = r

# Correction coefficients from the time integral at rising activation energy.
coefficients = []
for energy in [3.5, 7.0, 14.0, 28.0]:
    y = energy / (K_EV * Tp)
    r = sum(ramp_times(energy, heat, cool)) / laplace_time(energy, heat, cool)
    first = y * (r - 1)
    second = y**2 * (r - 1 + 2 / y)
    assert abs(first + 2) < 6 / y
    assert abs(second - 6) < 24 / y
    coefficients.append((y, first, second))

# Contribution lost by starting at T0 instead of 200 K lower.
lost = (sum(ramp_times(Ea, heat, cool, T0 - 200)) - t_eq) / t_L
assert 0 < lost < lost_bound(Ea)

# Fraction of the equivalent time collected near the peak.
fractions = []
for m in [1, 2, 3]:
    part = sum(ramp_times(Ea, heat, cool, Tp - m * w)) / t_eq
    assert 0 < part - (1 - np.exp(-m)) < 2 / x
    fractions.append((m, part, 1 - np.exp(-m)))

share_heat = t_heat / t_eq
assert abs(share_heat - cool / (heat + cool)) < 1e-8
t_fast_heat = sum(ramp_times(Ea, 2 * heat, cool))
t_fast_cool = sum(ramp_times(Ea, heat, 2 * cool))
assert t_fast_cool < t_fast_heat < t_eq

# A process with another activation energy needs a different hold time.
Ea2 = 5.0
t_eq2 = sum(ramp_times(Ea2, heat, cool))
assert t_eq2 < 0.8 * t_eq

# Diffusion equation solved through the spike (lengths in nm).
D_scale = prefactor_cm2 * 1e14
D_peak = D_scale * np.exp(-x)
sigma0 = 2.0
z = np.linspace(-20, 20, 401)
dz = z[1] - z[0]
conc = np.exp(-z**2 / (2 * sigma0**2)) / np.sqrt(2 * np.pi * sigma0**2)
var_start = np.sum(conc * z**2) / np.sum(conc)
dt = 0.005
n_heat = round((Tp - T0) / heat / dt)
n_cool = round((Tp - T0) / cool / dt)
for step in range(-n_heat, n_cool):
    T_mid = temperature((step + 0.5) * dt, heat, cool)
    half = 0.5 * D_scale * np.exp(-Ea / (K_EV * T_mid)) * dt / dz**2
    padded = np.pad(conc, 1)
    rhs = conc + half * (padded[2:] - 2 * conc + padded[:-2])
    bands = np.full((3, z.size), -half)
    bands[1] = 1 + 2 * half
    conc = solve_banded((1, 1), bands, rhs)
var_end = np.sum(conc * z**2) / np.sum(conc)
t_from_profile = (var_end - var_start) / (2 * D_peak)
assert abs(t_from_profile / t_eq - 1) < 1e-3


def hold_profile(duration):
    variance = sigma0**2 + 2 * D_peak * duration
    return np.exp(-z**2 / (2 * variance)) / np.sqrt(2 * np.pi * variance)


dev_eq = np.max(abs(conc - hold_profile(t_eq))) / conc.max()
dev_L = np.max(abs(conc - hold_profile(t_L))) / conc.max()
assert dev_eq < 1e-3 and dev_L > 5 * dev_eq

print(f"Peak temperature: {Tp:.0f} K; start and end: {T0:.0f} K")
print(f"Activation energy: {Ea:.1f} eV")
print(f"Heating rate: {heat:.0f} K/s; cooling rate: {cool:.0f} K/s")
print(f"Boltzmann constant: {K_EV:.6e} eV/K")
print(f"k Tp: {K_EV * Tp:.5f} eV; x = Ea/(k Tp): {x:.3f}")
print(f"Window w = k Tp^2/Ea: {w:.2f} K")
print(f"Sum of inverse rates: {1 / heat + 1 / cool:.5f} s/K")
print(f"Leading Laplace time: {t_L:.4f} s")
print(f"Improved time with factor 1-2/x: {t_improved:.4f} s")
print(f"Time from numerical integration: {t_eq:.4f} s")
print(f"Ratio integrated/leading: {ratio:.4f}")
print(f"Bounds on ratio: {1 - 2 / x - lost_bound(Ea):.4f}"
      f" to {1 - 2 / x + 6 / x**2:.4f}")
print(f"Leading formula too long by: {100 * (t_L / t_eq - 1):.2f} %")
print(f"Improved formula too short by: {100 * (1 - t_improved / t_eq):.2f} %")
print(f"Bound q on part lost below T0: {lost_bound(Ea):.2e}")
print(f"Part between T0-200 K and T0, relative to t_L: {lost:.2e}")
for energy, r in ratios.items():
    print(f"Ea = {energy:.1f} eV: x = {energy / (K_EV * Tp):.2f},"
          f" ratio integrated/leading = {r:.4f}")
for y, first, second in coefficients:
    print(f"x = {y:.1f}: x(R-1) = {first:.4f}, x^2(R-1+2/x) = {second:.4f}")
for m, part, simple in fractions:
    print(f"Within {m} w = {m * w:.1f} K of peak: fraction {part:.4f},"
          f" 1-exp(-m) = {simple:.4f}")
print(f"Heating ramp: {t_heat:.4f} s, share {100 * share_heat:.1f} %")
print(f"Cooling ramp: {t_cool:.4f} s, share {100 * (1 - share_heat):.1f} %")
print(f"Heating rate doubled: {t_fast_heat:.4f} s,"
      f" reduction {100 * (1 - t_fast_heat / t_eq):.1f} %")
print(f"Cooling rate doubled: {t_fast_cool:.4f} s,"
      f" reduction {100 * (1 - t_fast_cool / t_eq):.1f} %")
print(f"Second process, Ea = {Ea2:.1f} eV: integrated {t_eq2:.4f} s,"
      f" leading {laplace_time(Ea2, heat, cool):.4f} s")
print(f"Diffusion prefactor: {prefactor_cm2:.1f} cm^2/s")
print(f"Diffusivity at peak: {D_peak:.4f} nm^2/s")
print(f"Added rms spread sqrt(2 D t_eq): {np.sqrt(2 * D_peak * t_eq):.3f} nm")
print(f"Initial Gaussian standard deviation: {sigma0:.1f} nm")
print(f"Final standard deviation, simulated: {np.sqrt(var_end):.4f} nm")
print(f"Equivalent time from simulated profile: {t_from_profile:.4f} s")
print(f"Profile deviation, hold of integrated time: {100 * dev_eq:.4f} % of peak")
print(f"Profile deviation, hold of leading time: {100 * dev_L:.3f} % of peak")
print("PASS")
```

It prints:

```
Peak temperature: 1300 K; start and end: 900 K
Activation energy: 3.5 eV
Heating rate: 250 K/s; cooling rate: 80 K/s
Boltzmann constant: 8.617333e-05 eV/K
k Tp: 0.11203 eV; x = Ea/(k Tp): 31.243
Window w = k Tp^2/Ea: 41.61 K
Sum of inverse rates: 0.01650 s/K
Leading Laplace time: 0.6866 s
Improved time with factor 1-2/x: 0.6426 s
Time from numerical integration: 0.6464 s
Ratio integrated/leading: 0.9415
Bounds on ratio: 0.9360 to 0.9421
Leading formula too long by: 6.22 %
Improved formula too short by: 0.58 %
Bound q on part lost below T0: 4.47e-07
Part between T0-200 K and T0, relative to t_L: 4.28e-07
Ea = 0.5 eV: x = 4.46, ratio integrated/leading = 0.6675
Ea = 1.0 eV: x = 8.93, ratio integrated/leading = 0.8212
Ea = 2.0 eV: x = 17.85, ratio integrated/leading = 0.9033
Ea = 3.5 eV: x = 31.24, ratio integrated/leading = 0.9415
Ea = 5.0 eV: x = 44.63, ratio integrated/leading = 0.9580
x = 31.2: x(R-1) = -1.8292, x^2(R-1+2/x) = 5.3350
x = 62.5: x(R-1) = -1.9097, x^2(R-1+2/x) = 5.6440
x = 125.0: x(R-1) = -1.9535, x^2(R-1+2/x) = 5.8153
x = 249.9: x(R-1) = -1.9764, x^2(R-1+2/x) = 5.9059
Within 1 w = 41.6 K of peak: fraction 0.6659, 1-exp(-m) = 0.6321
Within 2 w = 83.2 K of peak: fraction 0.8962, 1-exp(-m) = 0.8647
Within 3 w = 124.8 K of peak: fraction 0.9703, 1-exp(-m) = 0.9502
Heating ramp: 0.1567 s, share 24.2 %
Cooling ramp: 0.4897 s, share 75.8 %
Heating rate doubled: 0.5680 s, reduction 12.1 %
Cooling rate doubled: 0.4015 s, reduction 37.9 %
Second process, Ea = 5.0 eV: integrated 0.4604 s, leading 0.4806 s
Diffusion prefactor: 1.0 cm^2/s
Diffusivity at peak: 2.7000 nm^2/s
Added rms spread sqrt(2 D t_eq): 1.868 nm
Initial Gaussian standard deviation: 2.0 nm
Final standard deviation, simulated: 2.7368 nm
Equivalent time from simulated profile: 0.6463 s
Profile deviation, hold of integrated time: 0.0080 % of peak
Profile deviation, hold of leading time: 1.426 % of peak
PASS
```
